# Speckle contrast of partially polarized light and its lithographic cost: a program that tests the result

```python
# RESULT UNDER TEST: a circular Gaussian speckle field with 2x2 coherency
# matrix J has contrast C = std(I)/mean(I) = sqrt((1+P^2)/2), where
# P = sqrt(1 - 4 det J/(Tr J)^2) is the degree of polarization.
# Independent equally bright components have P=0 and C=1/sqrt(2).
# Extension: dose contrast = sqrt((1+P^2)/(2 M N)), M = temporal modes in
# one pulse, N = independent pulses. In a two-beam image of pitch p and
# modulation V, printed with equal lines and spaces (edge at the mean
# intensity), the rms edge displacement is dose contrast * p/(2 pi V).
import itertools
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.special import erf

rng = np.random.default_rng(20)


def contrast(values):
    return np.std(values) / np.mean(values)


def speckle_contrast(P):
    return np.sqrt((1 + P**2) / 2)


def stokes_polarization(J):
    s0 = (J[0, 0] + J[1, 1]).real
    s1 = (J[0, 0] - J[1, 1]).real
    s2 = 2 * J[0, 1].real
    s3 = 2 * J[0, 1].imag
    return np.sqrt(s1**2 + s2**2 + s3**2) / s0


def density(x, P):
    """Probability density of x = I/mean(I)."""
    if P == 0:
        return 4 * x * np.exp(-2 * x)
    if P == 1:
        return np.exp(-x)
    return (np.exp(-2*x/(1 + P)) - np.exp(-2*x/(1 - P))) / P


# Exact Gaussian average of a quartic polynomial, correlated components
J = np.array([[1.3, 0.35 + 0.25j], [0.35 - 0.25j, 0.6]])
L = np.linalg.cholesky(J)
nodes, weights = np.polynomial.hermite.hermgauss(4)
m1 = m2 = 0.0
for idx in itertools.product(range(4), repeat=4):
    g = nodes[list(idx)]
    w = np.prod(weights[list(idx)]) / np.pi**2
    field = L @ np.array([g[0] + 1j*g[1], g[2] + 1j*g[3]])
    intensity = np.sum(np.abs(field)**2)
    m1 += w * intensity
    m2 += w * intensity**2
variance = m2 - m1**2
assert abs(variance - np.trace(J @ J).real) < 1e-10
P_quad = stokes_polarization(J)
C_quad = np.sqrt(variance) / m1
assert abs(C_quad - speckle_contrast(P_quad)) < 1e-10
P_det = np.sqrt(1 - 4*np.linalg.det(J).real / np.trace(J).real**2)
assert abs(P_det - P_quad) < 1e-12

# Density: numerical convolution of two exponentials, then its moments
for P in (0.0, 0.4, 0.8):
    a, b = (1 + P)/2, (1 - P)/2
    for x in (0.1, 0.7, 2.5):
        conv = quad(lambda y: np.exp(-y/a - (x - y)/b)/(a*b), 0, x)[0]
        assert abs(conv - density(x, P)) < 1e-8
for P in (0.0, 0.4, 0.8, 1.0):
    mom = [quad(lambda x: x**k * density(x, P), 0, 60, limit=200,
                points=[1, 5])[0] for k in range(3)]
    assert abs(mom[0] - 1) < 1e-7 and abs(mom[1] - 1) < 1e-7
    assert abs(np.sqrt(mom[2] - 1) - speckle_contrast(P)) < 1e-6

# Speckle from its definition: sums of 100 phasors with random phases
n_phasors = 100
parts = []
for _ in range(12):
    phase = rng.uniform(0, 2*np.pi, (2, 10000, n_phasors))
    parts.append(np.exp(1j*phase).sum(axis=2) / np.sqrt(n_phasors))
u = np.concatenate(parts, axis=1)
phasor_rows = []
# brightness ratio y/x and complex correlation of x and y fields
for ratio, mu in ((1, 0), (1, 0.5), (0.25, 0.5j), (1, 1)):
    ex = u[0]
    ey = np.sqrt(ratio)*(mu*u[0] + np.sqrt(1 - abs(mu)**2)*u[1])
    E = np.array([ex, ey])
    P = stokes_polarization(E @ E.conj().T / E.shape[1])
    intensity = np.sum(np.abs(E)**2, axis=0)
    C = contrast(intensity)
    # finite phasor number biases C by up to 0.005, sampling by 0.003
    assert abs(C - speckle_contrast(P)) < 0.015
    phasor_rows.append((ratio, abs(mu), P, C, speckle_contrast(P)))
    if mu in (0, 1):
        dark = np.mean(intensity < 0.1*intensity.mean())
        expected = quad(lambda x: density(x, float(mu)), 0, 0.1)[0]
        assert abs(dark - expected) < 0.004
dark_unpol = quad(lambda x: density(x, 0), 0, 0.1)[0]
dark_pol = quad(lambda x: density(x, 1), 0, 0.1)[0]

# Unpolarized input on one diffuser with random birefringent phase delta
diffuser_rows = []
for spread in (0.0, 0.8, 3.0):
    total = []
    for _ in range(5):
        phase = rng.uniform(0, 2*np.pi, (10000, n_phasors))
        delta = spread * rng.normal(size=phase.shape)
        sx = np.exp(1j*phase).sum(axis=1)
        sy = np.exp(1j*(phase + delta)).sum(axis=1)
        total.append(np.abs(sx)**2 + np.abs(sy)**2)
    C = contrast(np.concatenate(total))
    predicted = np.sqrt((1 + np.exp(-spread**2))/2)
    assert abs(C - predicted) < 0.02
    diffuser_rows.append((spread, C, predicted))


def coherence_time(fwhm):
    return np.sqrt(2*np.log(2)/np.pi) / fwhm


def temporal_modes(T, tc):
    r = tc / T
    return 1/(r*erf(np.sqrt(np.pi)/r)
              - r**2/np.pi*(1 - np.exp(-np.pi/r**2)))


# Random pulses made from a Gaussian spectrum of unit FWHM
n_time, period = 512, 16.0
freq = np.fft.fftfreq(n_time, period/n_time)
spectrum = np.exp(-4*np.log(2)*freq**2)
doses = []
for _ in range(10):
    noise = (rng.normal(size=(2, 2000, n_time))
             + 1j*rng.normal(size=(2, 2000, n_time))) / np.sqrt(2)
    field = np.fft.ifft(noise*np.sqrt(spectrum), axis=2)
    field *= n_time/np.sqrt(spectrum.sum())
    doses.append(np.mean(np.abs(field[:, :, :n_time//2])**2, axis=2))
doses = np.concatenate(doses, axis=1)
M_test = temporal_modes(period/2, coherence_time(1.0))
pulse_rows = []
for P in (0.0, 0.6, 1.0):
    dose = (1 + P)/2*doses[0] + (1 - P)/2*doses[1]
    predicted = speckle_contrast(P)/np.sqrt(M_test)
    C = contrast(dose)
    assert abs(C/predicted - 1) < 0.03   # sampling error about 0.006
    C4 = contrast(dose.reshape(-1, 4).mean(axis=1))
    assert abs(2*C4/predicted - 1) < 0.05  # sampling error about 0.01
    pulse_rows.append((P, C, predicted))

# Rough typical ArF immersion values
wavelength_nm, fwhm_pm, pulse_ns, n_pulses = 193.4, 0.2, 100.0, 40
n_resist, n_water, NA, source_sigma = 1.7, 1.44, 1.35, 0.1
fwhm_Hz = const.c*fwhm_pm*1e-12/(wavelength_nm*1e-9)**2
tc_ns = coherence_time(fwhm_Hz)*1e9
M = temporal_modes(pulse_ns, tc_ns)


def cos_double_angle(pitch):
    return 1 - 2*(wavelength_nm/(2*pitch*n_resist))**2


def modulation(P, pitch):
    return (1 + P)/2 + (1 - P)/2*cos_double_angle(pitch)


def edge_sigma(P, pitch):
    C = speckle_contrast(P)/np.sqrt(M*n_pulses)
    return C*pitch/(2*np.pi*modulation(P, pitch))


# Images from explicit plane-wave vectors; edges solved from random doses
for pitch in (80.0, 160.0):
    x = np.arange(400)*pitch/400
    theta = np.arcsin(wavelength_nm/(2*pitch*n_resist))
    te = np.zeros((3, x.size), complex)
    tm = np.zeros((3, x.size), complex)
    for sign in (1, -1):
        k = 2*np.pi*n_resist/wavelength_nm
        wave = np.exp(1j*sign*k*np.sin(theta)*x)
        te += np.outer([0, 1, 0], wave)
        tm += np.outer([np.cos(theta), 0, -sign*np.sin(theta)], wave)
    i_te, i_tm = np.sum(abs(te)**2, axis=0), np.sum(abs(tm)**2, axis=0)
    assert abs(i_te[100] - i_tm[100]) < 1e-10
    for P in (0.0, 0.5, 1.0):
        image = (1 + P)/2*i_te + (1 - P)/2*i_tm
        V = 2*np.mean(image*np.cos(2*np.pi*x/pitch))/image.mean()
        assert abs(V - modulation(P, pitch)) < 1e-10
        shape = M*n_pulses
        A = (1 + P)/2*rng.gamma(shape, 1/shape, 100000)
        B = (1 - P)/2*rng.gamma(shape, 1/shape, 100000)
        cosine = (1 - A - B)/(A + B*np.cos(2*theta))
        edge = pitch/(2*np.pi)*np.arccos(cosine)
        assert abs(np.std(edge)/edge_sigma(P, pitch) - 1) < 0.02

# Sizes of neglected effects
photon_J = const.h*const.c/(wavelength_nm*1e-9)
dose_mJ, blur_nm, alpha_per_um, thick_nm = 30.0, 5.0, 1.2, 100.0
absorbed = 1 - np.exp(-alpha_per_um*thick_nm/1000)
area_nm2 = 4*np.pi*blur_nm**2
n_abs = dose_mJ*1e-3/1e14/photon_J*area_nm2*absorbed
shot = 1/np.sqrt(n_abs)
lorentz_tc_ns = 1e9*quad(lambda t: 2*np.exp(-2*np.pi*t), 0, 20)[0]/fwhm_Hz
lorentz_factor = np.sqrt(lorentz_tc_ns/tc_ns)
sine = wavelength_nm/160.0
cw, cr = np.sqrt(1-(sine/n_water)**2), np.sqrt(1-(sine/n_resist)**2)
ts = 2*n_water*cw/(n_water*cw + n_resist*cr)
tp = 2*n_water*cw/(n_resist*cw + n_water*cr)
P_entry = abs(ts**2 - tp**2)/(ts**2 + tp**2)
blur_factor = np.exp(-2*np.pi**2*blur_nm**2/80.0**2)
grain_nm = wavelength_nm/(np.sqrt(np.pi)*source_sigma*NA)
pupil_reach = sine + source_sigma*NA
assert pupil_reach < NA

print(f"Quadrature: P={P_quad:.4f}, C={C_quad:.4f} (no unit)")
print("Phasor sums: y/x brightness, |mu|, P, C sampled, C formula")
for row in phasor_rows:
    print("  " + "  ".join(f"{v:.3f}" for v in row))
print(f"Chance I<0.1 mean, P=0: {100*dark_unpol:.2f} %")
print(f"Chance I<0.1 mean, P=1: {100*dark_pol:.2f} %")
print("Unpolarized input, one diffuser: s (rad), C sampled, C formula")
for row in diffuser_rows:
    print("  " + "  ".join(f"{v:.3f}" for v in row))
print(f"Simulated pulses, M={M_test:.2f}: P, C sampled, C formula")
for row in pulse_rows:
    print("  " + "  ".join(f"{v:.4f}" for v in row))
print(f"Wavelength: {wavelength_nm:.1f} nm")
print(f"Photon energy: {photon_J/const.e:.3f} eV")
print(f"Bandwidth FWHM: {fwhm_pm:.2f} pm = {fwhm_Hz/1e9:.3f} GHz")
print(f"Pulse length: {pulse_ns:.0f} ns; pulses: {n_pulses}")
print(f"Coherence time: {tc_ns:.4f} ns")
print(f"Modes per pulse M: {M:.1f}; T/tc: {pulse_ns/tc_ns:.1f}")
print(f"Resist index: {n_resist}; water index: {n_water}; NA: {NA}")
print(f"One-pulse dose contrast, P=1: {100/np.sqrt(M):.2f} %")
print("P, dose contrast after all pulses (%)")
for P in (0.0, 0.5, 0.95, 1.0):
    print(f"  {P:.2f}  {100*speckle_contrast(P)/np.sqrt(M*n_pulses):.3f}")
for pitch in (80.0, 160.0):
    angle = np.degrees(np.arcsin(wavelength_nm/(2*pitch*n_resist)))
    print(f"Pitch {pitch:.0f} nm: angle {angle:.2f} deg, "
          f"cos(2 angle) {cos_double_angle(pitch):.4f}")
    print("  P, modulation V, 3-sigma edge displacement (nm)")
    for P in (0.0, 0.5, 0.95, 1.0):
        print(f"  {P:.2f}  {modulation(P, pitch):.4f}  "
              f"{3*edge_sigma(P, pitch):.3f}")
    ratio = edge_sigma(0, pitch)/edge_sigma(1, pitch)
    print(f"  Edge noise ratio P=0 to P=1, equal lines and spaces: {ratio:.3f}")
print(f"Dose {dose_mJ:.0f} mJ/cm2; absorbed part at normal incidence {100*absorbed:.1f} %")
print(f"Resist: {thick_nm:.0f} nm thick, absorption {alpha_per_um} /um")
print(f"Blur sigma {blur_nm:.0f} nm; averaging area {area_nm2:.0f} nm2")
print(f"Absorbed photons at normal incidence: {n_abs:.0f}; shot noise: {100*shot:.2f} %")
print(f"Lorentzian/Gaussian contrast ratio: {lorentz_factor:.3f}")
print(f"P made by resist entry at 80 nm pitch (TM stronger): {P_entry:.4f}")
print(f"Blur factor on modulation at 80 nm pitch: {blur_factor:.3f}")
print(f"Source radius/pupil radius: {source_sigma}; "
      f"grain width: {grain_nm:.0f} nm")
print(f"Largest pupil coordinate used: {pupil_reach:.3f} (NA units)")
print("checks complete")
```

Output:

```
Quadrature: P=0.5837, C=0.8188 (no unit)
Phasor sums: y/x brightness, |mu|, P, C sampled, C formula
  1.000  0.000  0.002  0.703  0.707
  1.000  0.500  0.501  0.786  0.791
  0.250  0.500  0.722  0.867  0.872
  1.000  1.000  1.000  0.995  1.000
Chance I<0.1 mean, P=0: 1.75 %
Chance I<0.1 mean, P=1: 9.52 %
Unpolarized input, one diffuser: s (rad), C sampled, C formula
  0.000  0.995  1.000
  0.800  0.874  0.874
  3.000  0.702  0.707
Simulated pulses, M=12.37: P, C sampled, C formula
  0.0000  0.2022  0.2010
  0.6000  0.2350  0.2345
  1.0000  0.2842  0.2843
Wavelength: 193.4 nm
Photon energy: 6.411 eV
Bandwidth FWHM: 0.20 pm = 1.603 GHz
Pulse length: 100 ns; pulses: 40
Coherence time: 0.4144 ns
Modes per pulse M: 241.6; T/tc: 241.3
Resist index: 1.7; water index: 1.44; NA: 1.35
One-pulse dose contrast, P=1: 6.43 %
P, dose contrast after all pulses (%)
  0.00  0.719
  0.50  0.804
  0.95  0.992
  1.00  1.017
Pitch 80 nm: angle 45.32 deg, cos(2 angle) -0.0111
  P, modulation V, 3-sigma edge displacement (nm)
  0.00  0.4944  0.556
  0.50  0.7472  0.411
  0.95  0.9747  0.389
  1.00  1.0000  0.389
  Edge noise ratio P=0 to P=1, equal lines and spaces: 1.430
Pitch 160 nm: angle 20.82 deg, cos(2 angle) 0.7472
  P, modulation V, 3-sigma edge displacement (nm)
  0.00  0.8736  0.629
  0.50  0.9368  0.656
  0.95  0.9937  0.763
  1.00  1.0000  0.777
  Edge noise ratio P=0 to P=1, equal lines and spaces: 0.809
Dose 30 mJ/cm2; absorbed part at normal incidence 11.3 %
Resist: 100 nm thick, absorption 1.2 /um
Blur sigma 5 nm; averaging area 314 nm2
Absorbed photons at normal incidence: 10376; shot noise: 0.98 %
Lorentzian/Gaussian contrast ratio: 0.692
P made by resist entry at 80 nm pitch (TM stronger): 0.0212
Blur factor on modulation at 80 nm pitch: 0.926
Source radius/pupil radius: 0.1; grain width: 808 nm
Largest pupil coordinate used: 1.344 (NA units)
checks complete
```
